# How many prefix rows can one address window need in a ternary CAM?

I'm designing a 12-bit address-window comparator from rows of a ternary content-addressable memory. The flag must go high when the address lies between a lower and an upper limit, both included, and stay low otherwise. My rows are restricted to prefixes: some leading bits are fixed and everything to their right is "don't care".

The window from 768 to 3071 fits in 3 rows. When I shrink it by one address at each end, it needs 19. I've been told that a window of $w$-bit integers never needs more than $2w-2$ rows, and that the window from $1$ to $2^w-2$ needs all of them. Is that right? I'd like to see it in the smallest model that can be worked out by hand, and then see how that model connects to my 12 bits.

---

## Answer

Yes, for prefix rows and $w\ge 2$. At $w=$ 12 the bound is 22 rows, and the window from 1 to 4094 needs every one of them. Three bits are enough to show the mechanism: a window loses its large blocks at both ends, and each end can then demand one row of every smaller size.

### Conventions

Addresses are the integers $0,1,\dots,2^w-1$, written with the most significant bit on the left. Bit $k$ has weight $2^k$, so the rightmost bit is bit 0. A row stores $w$ symbols, each `0`, `1` or `*`. It matches an address if every symbol other than `*` equals the address bit in its place. The window flag is the OR of all row matches.

A **prefix row** has all its `*` symbols at the right-hand end. The row without any `*` and the row made entirely of `*` both count as prefix rows. A set of rows stores the window $[a,b]$ if it matches every address in $[a,b]$ and no other address.

A prefix row with $k$ stars matches $2^k$ consecutive addresses, starting at a multiple of $2^k$. I'll call such a set a *block* of size $2^k$. Two blocks are either disjoint or nested, because two prefixes either disagree in some fixed bit or one of them extends the other.

### The smallest model: three bits

With two bits, the window from 1 to 2 needs the rows `01` and `10`, which contain no star. Three bits is the smallest width at which stars enter the best cover of the window from 1 to $2^w-2$, so take $w=3$ and the window $[1,6]$.

**Address 1.** The prefix rows that match it are `001`, `00*`, `0**` and `***`. The last three also match address 0, which lies outside the window. So `001` is forced.

**Address 6.** By the same argument at the other end, `110` is forced, because every shorter prefix of 6 also matches address 7.

**Addresses 2 to 5.** Neither forced row matches any of these. A prefix row that matches both an address below 4 and an address from 4 upwards can't fix the leading bit, so it is `***`, which is forbidden. Addresses 2 and 3 therefore need at least one row, and addresses 4 and 5 need at least one other row. The rows `01*` and `10*` do the job.

The minimum is thus four rows:

| Row | Addresses matched |
|---|---|
| `001` | 1 |
| `01*` | 2, 3 |
| `10*` | 4, 5 |
| `110` | 6 |

This agrees with $2w-2=4$.

The model can be solved completely by counting *all* its disjoint covers. Give each row a factor $t$. Addresses 1 and 6 contribute $t$ each. Each middle pair is covered either by one row or by two single-address rows, and contributes $t+t^2$. The generating polynomial is

$$
Z(t)=t\,(t+t^2)\,(t+t^2)\,t=t^4+2t^5+t^6 .
$$

So there is one disjoint cover with four rows, there are two with five rows and there is one with six. The lowest power of $t$ is the minimum number of rows. Overlapping rows can't lower it: overlapping blocks are nested, so the inner one can be deleted.

### Every three-bit window

Here is the minimum number of rows for each window $[a,b]$ at $w=3$:

| $a\backslash b$ | 0 | 1 | 2 | 3 | 4 | 5 | 6 | 7 |
|---|---|---|---|---|---|---|---|---|
| 0 | 1 | 1 | 2 | 1 | 2 | 2 | 3 | 1 |
| 1 | | 1 | 2 | 2 | 3 | 3 | **4** | 3 |
| 2 | | | 1 | 1 | 2 | 2 | 3 | 2 |
| 3 | | | | 1 | 2 | 2 | 3 | 2 |
| 4 | | | | | 1 | 1 | 2 | 1 |
| 5 | | | | | | 1 | 2 | 2 |
| 6 | | | | | | | 1 | 1 |
| 7 | | | | | | | | 1 |

The value 4 occurs once, at $[1,6]$, and nothing exceeds it. The entries follow from a counting rule that holds at any width.

Call a block inside the window *maximal* if no larger block inside the window contains it. The blocks that contain a given address form a nested chain, so each address of the window lies in exactly one maximal block. The maximal blocks therefore store the window without overlap. Conversely, each row of any valid cover is a block inside the window, so it lies within one maximal block. Every maximal block then needs at least one row of its own, and

$$
N(a,b)=\text{number of maximal blocks in }[a,b]
$$

is the minimum number of prefix rows.

To count them, let $n_k$ be the number of blocks of size $2^k$ inside the window:

$$
n_k=\max\!\left(0,\;\left\lfloor\frac{b+1}{2^k}\right\rfloor-\left\lceil\frac{a}{2^k}\right\rceil\right).
$$

Each block of size $2^{k+1}$ inside the window has two halves of size $2^k$, and those halves aren't maximal. That leaves $n_k-2n_{k+1}$ maximal blocks of size $2^k$. Summing over $k=0,\dots,w$ with $n_{w+1}=0$ gives

$$
N(a,b)=n_0-\sum_{k=1}^{w}n_k .
$$

For $[1,6]$ we have $n_0=6$, $n_1=2$ and $n_2=n_3=0$, so $N=4$ again.

### The general bound

The counting rule gives numbers, but the bound is easier to see from the two addresses just outside the window. Put

$$
A=a-1,\qquad B=b+1,
$$

and first suppose that both are valid addresses, so that $1\le a\le b\le 2^w-2$. Write $A_k$ and $B_k$ for their bits, and let $d$ be the highest bit position in which $A$ and $B$ differ.

Take a maximal block of size $2^k$. The block of size $2^{k+1}$ that contains it, its *parent*, overlaps the window but isn't inside it. Since the parent is a run of consecutive addresses, it contains $A$ or $B$.

It can't contain both. The maximal block is either the lower or the upper half of the parent and lies strictly between $A$ and $B$. If it is the lower half, the parent has no room for $A$ below it. If it is the upper half, there is no room for $B$ above it.

Two cases remain:

- **The parent contains $A$.** The maximal block lies above $A$, so it is the upper half and $A$ is in the lower half. This means $A_k=0$.
- **The parent contains $B$.** The maximal block is the lower half and $B$ is in the upper half. This means $B_k=1$.

The converse also holds. If $A_k=0$ and the block of size $2^{k+1}$ around $A$ doesn't contain $B$, the upper half of that block lies between $A$ and $B$. It is maximal because its parent contains $A$. The mirrored statement holds for $B$.

Finally, $A$ and $B$ share a block of size $2^{k+1}$ exactly when they agree in all bits above bit $k$, which means $k\ge d$. Contributions therefore come from $k<d$:

$$
\boxed{N(a,b)=\sum_{k=0}^{d-1}\big[(1-A_k)+B_k\big]}
$$

In words: count the zeros of $A$ and the ones of $B$ below the highest bit in which they differ. Each term is at most 2 and $d\le w-1$, so

$$
N(a,b)\le 2(w-1)=2w-2 .
$$

**Windows that touch an end of the address range.** If $a=0$ and $b<2^w-1$, there is no lower outside address. The argument for $B$ then applies at every $k$ from 0 to $w-1$, and $N$ is the number of ones in $B$. If $b=2^w-1$ and $a>0$, $N$ is the number of zeros among the $w$ bits of $A$. Both are at most $w$, and $w\le 2w-2$ for $w\ge2$. The full range needs one row. This completes the proof of the bound.

### Which window reaches it?

For a window that touches neither end, equality requires $d=w-1$, every lower bit of $A$ equal to 0 and every lower bit of $B$ equal to 1. Since $A<B$, their leading bits are 0 and 1. Hence

$$
A=0,\quad B=2^w-1
\qquad\Longrightarrow\qquad
[a,b]=[1,\,2^w-2].
$$

Its maximal blocks are, for $k=0,\dots,w-2$,

$$
[\,2^k,\;2^{k+1}-1\,]
\quad\text{and}\quad
[\,2^w-2^{k+1},\;2^w-2^k-1\,].
$$

There are two of each size, and their sizes add up correctly:

$$
2\sum_{k=0}^{w-2}2^k=2^w-2 .
$$

For $w\ge3$, windows that touch an end need at most $w<2w-2$ rows, so $[1,2^w-2]$ is the unique worst case. At $w=2$ the two limits coincide, and $[0,2]$ and $[1,3]$ also need two rows.

Here is the small model beside the general statement:

| Width $w$ | Window | Rows counted | $2w-2$ |
|---|---|---|---|
| 2 | 1 to 2 | 2 | 2 |
| 3 | 1 to 6 | 4 | 4 |
| 12 | 1 to 4094 | 22 | 22 |

Each additional bit adds one block size, and that size can be used once at each end. This is where the two rows per bit come from.

### Your two windows

In both of your windows $A$ lies in the lower half of the address range and $B$ in the upper half, so $d=w-1$. The boxed formula gives:

| Window | $A$ | $B$ | Zeros of $A$ below bit $d$ | Ones of $B$ below bit $d$ | Rows |
|---|---|---|---|---|---|
| 768 to 3071 | 767 | 3072 | 2 | 1 | 3 |
| 769 to 3070 | 768 | 3071 | 9 | 10 | 19 |

The jump is a carry effect. In the first window $A=3\cdot2^8-1$ ends in eight ones and $B=3\cdot2^{10}$ ends in ten zeros. None of those bits costs a row. Moving each limit inwards by one gives $A=3\cdot2^8$, which ends in eight zeros, and $B=3\cdot2^{10}-1$, which ends in ten ones. Now every one of those bits costs a row. The remaining row is the block of size $2^{10}$ that begins at address $2^{10}$.

If the limits are programmable without restriction, reserve 22 prefix rows. With one row fewer, the comparator can still store every window except the one from 1 to 4094.

The maximal blocks are disjoint, so an address inside the window matches exactly one row. Suppose each row has a precharged match line that any mismatching symbol discharges. In the worst window, an address outside then discharges 22 lines, and an address inside discharges 21.

### The word "prefix" matters

The lower bound rests on rows being blocks. If stars may stand anywhere, the same three-bit window fits in three rows:

| Row | Addresses matched |
|---|---|
| `01*` | 2, 3 |
| `*01` | 1, 5 |
| `1*0` | 4, 6 |

The pattern extends to every $w\ge2$. Arrange the bit positions in a ring, so that the leftmost position follows the rightmost. For each position, write one row that demands a 0 there and a 1 in the next position, with stars elsewhere. An address escapes all $w$ rows if no 0 is followed by a 1 anywhere on the ring. A single 0 then forces the next bit to be 0, and so on all the way round. The addresses that escape are therefore all zeros and all ones, which are exactly the two outside $[1,2^w-2]$.

So $w$ unrestricted ternary rows suffice for the window that needs $2w-2$ prefix rows. At your width that means 12 rows instead of 22. The statement you were told is correct as a statement about prefix rows, and its "needs exactly" doesn't carry over to arbitrary ternary rows once $w\ge3$.